**Impedance-field formula for terminal voltage noise**

**Statement**

A one-dimensional n-type structure of cross-section A lies between contacts at x = 0 and x = L. It carries a constant current, and no fluctuation of the current is allowed to pass its terminals. The spectral density of its terminal voltage is

S_V(ω) = A ∫₀ᴸ 4q² n₀(x) D(x) |dZ(x,ω)/dx|² dx.  (1)

Here n₀ is the steady electron density, D the diffusion coefficient and q the elementary charge. Z(x,ω) is the voltage that appears at the open contact L, relative to contact 0, per unit current injected at x and withdrawn at contact 0.

At thermal equilibrium, (1) becomes

S_V(ω) = 4kT Re Z(ω), with Z(ω) = Z(L,ω),  (2)

where Z(ω) is the small-signal impedance between the terminals.

**Conventions**

Small signals vary as exp(iωt). Spectral densities are one-sided: integrating them over positive frequencies f = ω/2π gives the variance. Current densities count as positive along +x. A terminal current I enters at contact L and leaves at contact 0, so it corresponds to a current density −I/A. A prime denotes d/dx, and an asterisk the complex conjugate.

**Premises**

(a) Electrons are the sole mobile carriers. They are nondegenerate and are neither generated nor captured. The donors are ionised and immobile.

(b) The electron current density is qμnE + qDn′ plus a random part ξ(x,t). The mobility μ and the coefficient D depend at most on position. The permittivity ε is constant.

(c) The contacts hold the electron density at their positions fixed and add no noise of their own.

(d) Fluctuations are small enough for the equations to be linearised about the steady state, and the linearised problem has a unique solution. At equilibrium this uniqueness is proved in step 5.

(e) The random velocities of different electrons are uncorrelated. The velocity of one electron loses its correlation in a time much shorter than 1/ω and over a distance much shorter than the lengths on which n₀, D and Z′ vary.

**Step 1. Strength of the random current**

Let C(t) be the correlation function of the random x-velocity of one electron. Its one-sided spectral density is

S_v(ω) = 4 ∫₀^∞ C(t) cos(ωt) dt.

By premise (e), cos(ωt) may be replaced by 1 wherever C(t) contributes. The Green–Kubo relation D = ∫₀^∞ C(t) dt then gives S_v = 4D.

A slice of thickness Δx holds n₀AΔx electrons. An electron of velocity v contributes −qv/(AΔx) to the current density averaged over the slice. The contributions are uncorrelated, so their spectral densities add:

n₀AΔx · q² · 4D/(AΔx)² = 4q²n₀D/(AΔx).

Different slices are uncorrelated. A source with cross-spectral density a δ(x − x′), averaged over a slice, has spectral density a/Δx. Comparison gives

S_ξ(x,x′) = (4q²n₀D/A) δ(x − x′).  (3)

**Step 2. One linear problem for noise and for injection**

Let E₀ be the steady field, and let n₁ and E₁ be the small changes of density and field. The linearised electron current density without its random part is

j = qμ(n₀E₁ + E₀n₁) + qDn₁′.

Poisson's equation for the changes is εE₁′ = −qn₁, because the donors are fixed.

Consider first the noise. Charge conservation reads −iωqn₁ + (j + ξ)′ = 0. Replacing −qn₁ by εE₁′ gives

(j + iωεE₁ + ξ)′ = 0.

The total current fluctuation is therefore independent of x. It vanishes at the terminals, hence everywhere:

j + iωεE₁ = −ξ(x).

Now consider a unit current injected at x₀ and withdrawn at contact 0, without noise. Charge conservation acquires a source:

(j + iωεE₁)′ = δ(x − x₀)/A.

No current passes contact L, so the total current density is zero for x > x₀. Integrating across x₀ gives −1/A for x < x₀.

Both situations are cases of a single problem with a drive s(x):

j + iωεE₁ = −s(x), εE₁′ = −qn₁, n₁(0) = n₁(L) = 0.  (4)

The noise has s = ξ. Injection at x₀ has s = θ(x₀ − x)/A, where θ is the unit step function. The voltage in both cases is V = −∫₀ᴸ E₁ dx.

**Step 3. The impedance field is the response kernel**

Problem (4) is linear and has a unique solution. Its voltage is thus a linear functional of the drive, written with the Green function of the problem as

V = ∫₀ᴸ K(x,ω) s(x) dx.

For unit injection at x₀ this becomes

Z(x₀,ω) = (1/A) ∫₀^{x₀} K(x,ω) dx.

Differentiation with respect to x₀ gives K = A Z′. It also follows that Z(0,ω) = 0. For x₀ = L the drive is 1/A throughout the structure, which is a unit terminal current, so Z(L,ω) is the terminal impedance.

For the noise drive s = ξ,

V = A ∫₀ᴸ Z′(x,ω) ξ(x) dx.  (5)

A random current in a short slice thus acts as an injection at its right edge and an equal withdrawal at its left edge.

**Step 4. The noise formula**

The spectral density of (5) is

S_V = A² ∫₀ᴸ ∫₀ᴸ Z′(x,ω) Z′*(x′,ω) S_ξ(x,x′) dx dx′.

Inserting (3), the delta function removes one integration, and one factor A cancels:

S_V = A ∫₀ᴸ 4q²n₀D |Z′|² dx.

This is (1). Equilibrium has not been used, so the formula holds at nonzero steady current under premises (a)–(e).

**Step 5. The linear problem at equilibrium**

At equilibrium the Einstein relation D = μkT/q holds and the steady current vanishes. From qμn₀E₀ + qDn₀′ = 0 it follows that

E₀ = −(kT/q) n₀′/n₀.

Let u be the change of electrostatic potential, with E₁ = −u′ and u(0) = 0. Define

f = u − (kT/q) n₁/n₀, w = f − u, σ = qμn₀, c = q²n₀/kT.

Differentiating f and multiplying by −σ gives

−σf′ = qμn₀E₁ + μkT n₁′ − μkT n₁n₀′/n₀.

The second term is qDn₁′, and the third is qμE₀n₁. Hence j = −σf′.

The definition of w gives qn₁ = −cw. Problem (4) becomes

σf′ + iωεu′ = s, εu″ = −cw, w(0) = w(L) = 0.  (6)

Since w vanishes at both contacts, f(0) = u(0) = 0 and f(L) = u(L) = V.

**Lemma.** Let (f_a, u_a) solve (6) with drive s_a. Let (f_b, u_b) be any pair of functions whose difference w_b = f_b − u_b vanishes at both contacts. Then

∫₀ᴸ s_a f_b′ dx = ∫₀ᴸ [σf_a′f_b′ + iω(εu_a′u_b′ + c w_a w_b)] dx.  (7)

*Proof.* Multiply the first equation of (6) for a by f_b′ and integrate. In the term with iω, write f_b′ = u_b′ + w_b′. Integration by parts gives

∫₀ᴸ εu_a′w_b′ dx = −∫₀ᴸ εu_a″w_b dx = ∫₀ᴸ c w_a w_b dx.

The boundary terms vanish because w_b does so at the contacts. This proves (7).

*Uniqueness.* Set s_a = 0 and take b as the complex conjugate of a. The real part of (7) gives ∫σ|f_a′|² dx = 0, hence f_a = 0. Then w_a = −u_a, and (6) gives εu_a″ = cu_a with u_a = 0 at both contacts. Multiplying by u_a* and integrating by parts yields ∫(ε|u_a′|² + c|u_a|²) dx = 0, so u_a = 0. The undriven problem has no nonzero solution at any real ω, including ω = 0, and the driven problem has a unique one.

**Step 6. Reciprocity**

Let a be the response to unit injection at x₀, with s_a = θ(x₀ − x)/A. Let b be the response to a unit terminal current, with s_b = 1/A. Both satisfy (6), and the right side of (7) does not change when a and b are exchanged. The two left sides are therefore equal:

(1/A) ∫₀^{x₀} f_b′ dx = (1/A) ∫₀ᴸ f_a′ dx.

The left side is f_b(x₀)/A. The right side is f_a(L)/A = Z(x₀,ω)/A. Therefore

Z(x₀,ω) = f_b(x₀).  (8)

At equilibrium, one solution with a unit terminal current supplies the impedance field at all positions.

**Step 7. Reduction to the terminal impedance**

Apply (7) to the response f to a unit terminal current, and take its complex conjugate as the second pair. The left side is f*(L)/A = Z*(ω)/A, so

Z*(ω)/A = ∫₀ᴸ σ|f′|² dx + iω ∫₀ᴸ (ε|u′|² + c|w|²) dx.

Both integrals are real. The real part, with f′ = Z′ from (8), is

Re Z(ω) = A ∫₀ᴸ σ|Z′|² dx.  (9)

The Einstein relation gives 4q²n₀D = 4kTqμn₀ = 4kTσ. Formula (1) then becomes

S_V = 4kT · A ∫₀ᴸ σ|Z′|² dx = 4kT Re Z(ω),

which is (2). ∎

**Two consequences at equilibrium**

*Uniform density and mobility.* If n₀ and μ are constant, a unit terminal current is solved by w = 0 and f′ = u′ = 1/[A(σ + iωε)]. Hence

Z(ω) = L/[A(σ + iωε)],

S_V = 4kT Lσ/[A(σ² + ω²ε²)].

*Low frequency, any density profile.* By the uniqueness shown in step 5, the solution of (6) stays finite as ω → 0. The term iωεu′ then vanishes, leaving

Z′(x) = 1/[Aqμn₀(x)], S_V = 4kTR, R = ∫₀ᴸ dx/[Aqμn₀(x)].  (10)

The integrand of (1), including its prefactor A, becomes 4kT Z′(x). Each slice contributes to the noise in proportion to its resistance.

**Illustration: a graded silicon n⁺ n n⁺ structure at low bias**

Take T = 300 K, L = 2 µm and A = 100 µm². The model has an assumed uniform mobility μ = 1000 cm²/(V s). Its assumed equilibrium electron density is

n₀(x) = n_m exp[b cos²(πx/L)], b = ln(n_p/n_m),

with assumed values n_m = 10¹⁶ cm⁻³ at the centre and n_p = 10¹⁸ cm⁻³ at the contacts. This gives b = 4.61.

*Donor profile.* Since E₀ = −(kT/q)(ln n₀)′, Poisson's equation εE₀′ = q(N_D − n₀) fixes the donor density that supports this electron density:

N_D = n₀ − (εkT/q²)(ln n₀)″ = n₀ + n_m · 2π²bλ² cos(2πx/L),

λ² = εkT/(q²n_mL²).

The permittivity is ε = 11.7 ε₀, with the compiled static dielectric constant of silicon at 300 K (Ioffe Institute). Because n₀ ≥ n_m and the cosine is at least −1, the smallest donor density is that at the centre, n_m(1 − 2π²bλ²) = 9.62 × 10¹⁵ cm⁻³. It is positive, so the profile can be realised with donors alone.

*Low bias.* The donor profile is symmetric about x = L/2. Reflection of the structure about this plane turns a steady current into the opposite one and reverses the sign of the voltage fluctuation, which leaves S_V unchanged. S_V is therefore an even function of the steady current. If it is differentiable at zero current, its first derivative there vanishes. The equilibrium value of S_V thus holds to first order in the bias current.

*Resistance.* With y = x/L, (10) gives

R = [L/(Aqμn_m)] ∫₀¹ exp[−b cos²(πy)] dy.

Writing cos²(πy) = [1 + cos(2πy)]/2 and using the integral representation of the modified Bessel function I₀,

R = [L/(Aqμn_m)] exp(−b/2) I₀(b/2) = 35.4 Ω.

*Impedance field.* At low frequency,

Z′(L/2) = 1/(Aqμn_m) = 62.4 Ω/µm,

Z′(0) = Z′(L) = 1/(Aqμn_p) = 0.624 Ω/µm.

*Noise.* The low-frequency spectral density is

S_V = 4kTR = 5.86 × 10⁻¹⁹ V²/Hz,

√S_V = 0.766 nV/√Hz.

The central half of the structure, from x = L/4 to x = 3L/4, contributes the fraction

∫_{1/4}^{3/4} exp[−b cos²(πy)] dy / ∫₀¹ exp[−b cos²(πy)] dy,

which is 94.7 % of S_V. In this model, the lightly doped middle region dominates the terminal voltage noise.